# Evaporated dopant dose: does the diffusivity stay constant?

**Student:** The dose lost from a uniformly doped wafer during a bake is supposed to be

$$Q_0=C_s\frac{D}{h}\,G(s),\qquad G(s)=e^{s^2}\operatorname{erfc}s-1+\frac{2s}{\sqrt\pi},\qquad s=h\sqrt{t/D}.$$

Here $C_s$ is the initial doping, $h$ the surface loss coefficient and $t$ the bake time. One number $D$ describes the whole wafer. But the surface loses boron and the deep bulk does not. Why should both have the same diffusivity?

**Lecturer:** That is the assumption to examine. First let us find where it enters. Take $x=0$ at the surface and $x>0$ in the silicon, which is treated as semi-infinite. The surface stays in place, the temperature is constant, and the gas returns no boron. The outward flux is $hC(0,t)$, with constant $h$. For $u_0=C/C_s$ we then have

$$\partial_t u_0=D\,\partial_x^2u_0,\qquad D\,\partial_xu_0(0,t)=h\,u_0(0,t),\qquad u_0(x,0)=1.$$

Moving $D$ outside the derivative in the first equation uses the assumption. The solution is

$$u_0=\operatorname{erf}\frac{x}{2\sqrt{Dt}}+E,\qquad E(x,t)=e^{hx/D+h^2t/D}\operatorname{erfc}\!\left(\frac{x}{2\sqrt{Dt}}+h\sqrt{\frac tD}\right),$$

and its slope is $\partial_xu_0=(h/D)E$.

**Student:** And the dose is the time integral of $hC_su_0(0,\tau)$?

**Lecturer:** Yes. At the surface $u_0=e^{\sigma^2}\operatorname{erfc}\sigma$ with $\sigma=h\sqrt{\tau/D}$, so

$$Q_0=C_s\frac Dh\int_0^s2\sigma e^{\sigma^2}\operatorname{erfc}\sigma\,d\sigma .$$

Integration by parts gives $G(s)$. For $s\to0$, $G\to s^2$ and $Q_0\to hC_st$. For $s\to\infty$, $G\to2s/\sqrt\pi$ and $Q_0\to2C_s\sqrt{Dt/\pi}$.

## What replaces the constant

**Student:** Then give me a diffusivity that knows about the doping.

**Lecturer:** I use a model with fully ionised boron acceptors, local charge neutrality and Boltzmann statistics. Holes and electrons obey $p-n=C$ and $pn=n_i^2$, where $n_i$ is the intrinsic carrier density at the bake temperature. Hence

$$p=\frac C2+\sqrt{\frac{C^2}{4}+n_i^2}.$$

In the model, boron moves with the help of neutral and singly positive point defects, which are in local equilibrium. The density of the positive ones is proportional to $p$. If $D$ now denotes the diffusivity at $C\ll n_i$, and $f$ the share of it carried by positive defects, the diffusivity without drift is $D(1-f+fp/n_i)$.

**Student:** "Without drift"? There is no applied voltage.

**Lecturer:** The hole gradient makes its own field. Zero hole current requires $q\mathcal E/k_BT=\partial_xp/p$, with $q$ the elementary charge. Negative acceptors drift in this field, and by the Einstein relation their gradient $\partial_xC$ is replaced by $\partial_xC+C\,\partial_xp/p$. Since $dp/dC=p/\sqrt{C^2+4n_i^2}$, the effective diffusivity is

$$D_{\rm eff}=D\left(1-f+f\frac p{n_i}\right)\left(1+\frac{C}{\sqrt{C^2+4n_i^2}}\right).$$

To first order in $C/n_i$, the first bracket is $1+fC/(2n_i)$ and the second is $1+C/(2n_i)$. Therefore

$$D_{\rm eff}=D(1+\varepsilon u),\qquad u=\frac C{C_s},\qquad \varepsilon=\frac{(1+f)C_s}{2n_i}.$$

**Student:** So even if $f=0$, the correction survives?

**Lecturer:** It does, because the field alone gives $\varepsilon=C_s/(2n_i)$.

## The first correction

**Student:** Now we have a nonlinear diffusion equation. Do we have to find the whole corrected profile?

**Lecturer:** For the dose we can avoid that. Write $u=u_0+\varepsilon u_1$ and keep terms linear in $\varepsilon$:

$$\partial_\tau u_1=D\,\partial_x\left(\partial_xu_1+u_0\,\partial_xu_0\right),$$

$$D\left(\partial_xu_1+u_0\,\partial_xu_0\right)_{x=0}=h\,u_1(0,\tau),\qquad u_1(x,0)=0.$$

The dose correction is $\Delta Q=\varepsilon C_sh\int_0^tu_1(0,\tau)\,d\tau$. Choose the weight $w(x,\tau)=1-u_0(x,t-\tau)$. It obeys

$$\partial_\tau w=-D\,\partial_x^2w,\qquad D\,\partial_xw(0,\tau)=h\,w(0,\tau)-h,\qquad w(x,t)=0.$$

Multiply the equation for $u_1$ by $w$ and integrate by parts over $x$. The terms containing $\partial_xw\,\partial_xu_1$ cancel, leaving

$$\frac{d}{d\tau}\int_0^\infty w u_1\,dx=-h\,u_1(0,\tau)-D\int_0^\infty(\partial_xw)\,u_0\,\partial_xu_0\,dx.$$

**Student:** The left side integrates to zero, because $u_1$ vanishes at the start and $w$ at the end.

**Lecturer:** Right. Since $\partial_xw(x,\tau)=-\partial_xu_0(x,t-\tau)$, we obtain

$$\Delta Q=\varepsilon C_sD\int_0^t\!d\tau\int_0^\infty\!dx\;u_0(x,\tau)\,\partial_xu_0(x,\tau)\,\partial_xu_0(x,t-\tau).$$

Every factor is positive, so the correction increases the dose. With $\theta=\tau/t$ and $y=x/\sqrt{Dt}$ it becomes

$$\Delta Q=\varepsilon C_s\frac Dh M(s),\qquad M=s^3\int_0^1\!d\theta\int_0^\infty\!dy\;u_0(y,\theta)\,E(y,\theta)\,E(y,1-\theta).$$

Here $u_0$ and $E$ are the same functions, written in scaled variables. For evaluation, set $\theta=\sin^2\varphi$ and $y=\xi\sin2\varphi$, which turns $d\theta\,dy$ into $\sin^22\varphi\,d\varphi\,d\xi$.

**Student:** I don't trust a dose obtained without a profile. Can you test it on something I already know?

**Lecturer:** Raise the diffusivity everywhere by the same factor $1+\varepsilon$. The derivation is unchanged except that the factor $u_0$ in the integral becomes 1. Call the resulting integral $M_1$. But we can also differentiate the original formula with respect to $D$. Because $G'(s)=2s\,e^{s^2}\operatorname{erfc}s$, the two routes require

$$M_1=G-\frac s2G'=G-s^2e^{s^2}\operatorname{erfc}s.$$

For the bake considered below, the double integral gives 0.25957 and the right side gives 0.25957.

## The two limits

**Student:** Does the correction matter equally in both regimes?

**Lecturer:** Start with small $s$. The slope of $u_0$ is positive, so at each time its lowest value is at the surface. That surface value falls with time, since $\sigma e^{\sigma^2}\operatorname{erfc}\sigma<1/\sqrt\pi$. Therefore $e^{s^2}\operatorname{erfc}s\le u_0\le1$ throughout the integral, and

$$e^{s^2}\operatorname{erfc}(s)\,M_1\le M\le M_1.$$

For $s\to0$ the ratio of the bounds tends to 1. The leading term of $M_1$ is $2s^3/(3\sqrt\pi)$, while that of $G$ is $s^2$, so to leading order

$$\frac{\Delta Q}{Q_0}=\frac{2\varepsilon s}{3\sqrt\pi}.$$

The correction vanishes with $s$: in this limit the surface step sets the loss.

**Student:** And when diffusion sets it?

**Lecturer:** For $s\to\infty$, $u_0=\operatorname{erf}[x/(2\sqrt{D\tau})]$. In the variables $\varphi$ and $\xi$ the correction is

$$\Delta Q=\varepsilon C_s\frac{2\sqrt{Dt}}{\pi}\int_0^{\pi/2}\!d\varphi\,\sin2\varphi\int_0^\infty\!d\xi\,\operatorname{erf}(\xi\cos\varphi)\,e^{-\xi^2}.$$

The inner integral is $\arctan(\cos\varphi)/\sqrt\pi$. With $z=\cos\varphi$, the remaining one is $\int_0^12z\arctan z\,dz=\pi/2-1$. Dividing by $Q_0=2C_s\sqrt{Dt/\pi}$ gives

$$\frac{\Delta Q}{Q_0}\to\varepsilon\left(\frac12-\frac1\pi\right).$$

**Student:** Why not $\varepsilon/2$? The dose goes as $\sqrt D$, and the bulk diffusivity is $D(1+\varepsilon)$.

**Lecturer:** That would be right if the whole wafer had the bulk diffusivity. Near the surface $u_0$ is below 1, so the increase in diffusivity is smaller there. The subtraction $1/\pi$ accounts for this depletion.

## The hydrogen bake

**Student:** Fine. Put in a boron-doped silicon wafer, baked in H₂ at 1100 °C for 120 s.

**Lecturer:** I take a given doping of 2 × 10¹⁸ cm⁻³. The other parameters are assumed for a model of this wafer:

| Quantity | Assumed value |
|---|---|
| $D$ | 1.5 × 10⁻¹³ cm²/s |
| $h$ | 5 × 10⁻⁸ cm/s |
| $n_i$ at the bake temperature | 10¹⁹ cm⁻³ |
| $f$ | 0.9 |

They give $s=$ 1.41 and $\varepsilon=$ 0.190. The results are:

| Result | Value |
|---|---|
| $Q_0$, constant diffusivity | 5.59 × 10¹² cm⁻² |
| $\Delta Q$, first correction | 1.90 × 10¹¹ cm⁻² |
| $\Delta Q/Q_0$ | 3.40 % |

**Student:** You linearised $D_{\rm eff}$. What does that change at this doping?

**Lecturer:** Compare the two expressions in the undepleted bulk, where $C$ is largest. The full expression gives $D_{\rm eff}/D=$ 1.203, and the linear one gives 1.190. The dose correction itself remains a first-order result in $\varepsilon$.

**Student:** Then my shortcut: keep the original formula, but insert the bulk diffusivity. Good enough?

**Lecturer:** To first order, your shortcut replaces $M$ by $M_1$. It predicts an increase of 5.29 %, which is 1.56 times the correction we derived. It has the right sign but ignores the depletion of the layer through which the boron leaves.

**Student:** And if your assumed $n_i$ is wrong?

**Lecturer:** With $D$, $h$, $t$ and $f$ held fixed, $\Delta Q/Q_0$ is proportional to $C_s/n_i$. Doubling $n_i$ halves the percentage, and doubling the doping doubles it, within the first-order premise $C_s\ll n_i$. For the model wafer, the constant-diffusivity formula therefore underestimates the evaporated dose, to first order by the amount in the table.